# Contact-resistance error when transfer-length gaps are shorter than drawn

## Problem

A transfer-length structure has identical metal contacts on a conducting film, separated by gaps of drawn length $d=5,10,15,20,25$ and $30$ µm. The film has sheet resistance $R_{\rm sh}=500$ ohm per square, and film and contacts are $W=100$ µm wide. The total resistance between neighbouring contacts is plotted against $d$ and fitted by a straight line, from which the resistance of one contact is read.

In fabrication every metal edge moved outward by 0.1 µm. Each real gap is therefore shorter than drawn by $\delta=0.2$ µm, and each contact, drawn 50 µm long, is 50.2 µm long.

(a) By how much, and in which direction, is the fitted contact resistance wrong?

(b) The specific contact resistivity is $\rho_c=5\times10^{-6}$ ohm cm². What value does the fit give for it?

(c) Can the fit reveal the fault, and what happens if the gaps err in some other way?

Assume a uniform, ohmic film, much thinner than the transfer length introduced in part (b), and straight-edged contacts that span its full width. Neglect the resistance of the metal. Voltage is sensed separately from the current leads, so that probe and lead resistances drop out.

## Solution

### (a) The error in the contact resistance

Let $R_c$ be the resistance of one contact as made, counted from its real front edge. The current crosses one contact, a film of length $d-\delta$, and a second contact, all in series:

$$
R=2R_c+\frac{R_{\rm sh}}{W}(d-\delta).
$$

The fit uses the drawn length $d$ as its variable, so we collect the terms that do not contain $d$:

$$
R=\left(2R_c-\frac{R_{\rm sh}\delta}{W}\right)+\frac{R_{\rm sh}}{W}\,d .
$$

This is still a straight line in $d$. Its slope is unchanged, so the sheet resistance is found correctly. Its intercept is too low by the resistance of the missing strip of film,

$$
\frac{R_{\rm sh}\delta}{W}=\frac{500\times0.2}{100}\ \text{ohm}=1.0\ \text{ohm}.
$$

The analysis takes the intercept to be twice the contact resistance. Half of the deficit therefore falls on each contact:

$$
R_{c,\rm fit}=R_c-\frac{R_{\rm sh}\delta}{2W},
\qquad
R_{c,\rm fit}-R_c=-0.50\ \text{ohm}.
$$

The contact resistance is underestimated by 0.50 ohm per contact. Multiplied by the width, this is 0.050 ohm mm. The true $R_c$ was not needed: the error in ohms depends on the film and the geometry, not on the quality of the contact.

### (b) The error in the contact resistivity

To see how serious 0.50 ohm is, we need $R_c$ itself. Let $x$ run from the front edge of a contact, $x=0$, to its far end, $x=L$. Let $V(x)$ be the film potential relative to the metal, and $I(x)$ the current still flowing in the film. Ohm's law along the film, and the leakage of current up into the metal, give

$$
\frac{dV}{dx}=-\frac{R_{\rm sh}}{W}I,
\qquad
\frac{dI}{dx}=-\frac{W}{\rho_c}V .
$$

Differentiating the first equation and inserting the second gives

$$
\frac{d^2V}{dx^2}=\frac{R_{\rm sh}}{\rho_c}V=\frac{V}{L_T^2},
\qquad
L_T=\sqrt{\frac{\rho_c}{R_{\rm sh}}} .
$$

No current is left in the film at the far end, so $I(L)=0$ and hence $dV/dx=0$ there. The solution that obeys this condition is $V=A\cosh[(L-x)/L_T]$. The first equation then gives the current,

$$
I=-\frac{W}{R_{\rm sh}}\frac{dV}{dx}
=\frac{WA}{R_{\rm sh}L_T}\sinh\frac{L-x}{L_T}.
$$

The contact resistance is the ratio of voltage to current at the front edge:

$$
R_c=\frac{V(0)}{I(0)}=\frac{R_{\rm sh}L_T}{W}\coth\frac{L}{L_T}.
$$

The transfer length $L_T$ sets the scale on which the current climbs into the metal: in a long contact about 63% of it has left the film after one $L_T$. Here

$$
L_T=\sqrt{\frac{5\times10^{-6}}{500}}\ \text{cm}=10^{-4}\ \text{cm}=1.0\ \text{µm}.
$$

The contact is about fifty transfer lengths long, so the hyperbolic cotangent is 1 for every practical purpose, and the 0.2 µm growth of the contact does not matter. Thus

$$
R_c=\frac{500\times1.0}{100}\ \text{ohm}=5.0\ \text{ohm},
\qquad
R_{c,\rm fit}=4.5\ \text{ohm}.
$$

The underestimate is 10% of the true contact resistance.

For a long contact the analysis finds the transfer length from $R_{c,\rm fit}W/R_{\rm sh}$. Dividing the result of part (a) by $R_{\rm sh}/W$ gives

$$
L_{T,\rm fit}=L_T-\frac{\delta}{2}=0.90\ \text{µm}.
$$

The resistivity follows from the square of this length:

$$
\rho_{c,\rm fit}=R_{\rm sh}L_{T,\rm fit}^2
=\rho_c\left(1-\frac{\delta}{2L_T}\right)^2
=0.81\,\rho_c=4.05\times10^{-6}\ \text{ohm cm}^2 .
$$

The resistivity is 19% too low, nearly twice the relative error of $R_c$, because it depends on the square of the fitted length.

The relative error of $R_c$ for a long contact is $\delta/(2L_T)$, so on a given film a contact with lower $\rho_c$ suffers more from the same edge shift. When $L_T$ falls to $\delta/2=0.1$ µm, which for this film means $\rho_c=5\times10^{-8}$ ohm cm², the fitted contact resistance is zero. For a still smaller $\rho_c$ it is negative. A negative intercept can thus come from a gap error, with no fault in the electrical measurement. This limit treats the film as diffusive on the scale of $L_T$. In the GaN channel discussed at the end, the mean free path is about 0.07 µm, so at $L_T\approx0.1$ µm the relation between $R_c$ and $\rho_c$ is only rough. There $R_c$ cannot fall below a ballistic floor of about 0.3 ohm for this width. That floor is still less than the 0.50 ohm deficit, so a negative fit remains possible.

### (c) What the fit can and cannot show

A shift common to all gaps leaves the points on a straight line, so the quality of the fit gives no warning of it. Moreover, a structure with correct gaps and $\rho_c=4.05\times10^{-6}$ ohm cm² has $R_c=4.5$ ohm and the same sheet resistance. It produces the same line. The resistances of these long contacts cannot distinguish the two cases, and the gaps have to be measured, for instance in an electron microscope. One then either plots $R$ against the real gaps or adds the correction

$$
R_c=R_{c,\rm fit}+\frac{R_{\rm sh}\delta}{2W}.
$$

If the measured $\delta$ itself carries a common error of 0.05 µm, the corrected value is uncertain by $500\times0.05/200=0.125$ ohm.

The uncorrected value still has a use. For another device with the same film, width and edge shift, and with the same long contacts, $2R_{c,\rm fit}+R_{\rm sh}d/W$ gives the right total resistance for a drawn gap $d$. It fails as a measure of the contact itself.

**Unequal gap errors.** Let the real gaps be $d_i-\delta_i$, with $i=1,\dots,n$. A least-squares line has slope $m=\sum_i(d_i-\bar d)R_i/S$, where $\bar d$ is the mean drawn gap and $S=\sum_i(d_i-\bar d)^2$. Its intercept is $b=\bar R-m\bar d$, with $\bar R$ the mean resistance. Collecting the factor of each $R_i$ gives

$$
b=\sum_i w_iR_i,\qquad
w_i=\frac1n-\frac{\bar d\,(d_i-\bar d)}{S}.
$$

Since $\sum_i(d_i-\bar d)=0$, the weights obey $\sum_iw_i=1$. Since $\sum_i(d_i-\bar d)d_i=S$, they also obey $\sum_iw_id_i=\bar d-\bar d=0$. Inserting $R_i=2R_c+R_{\rm sh}(d_i-\delta_i)/W$ and halving the intercept gives

$$
R_{c,\rm fit}=R_c-\frac{R_{\rm sh}}{2W}\sum_iw_i\delta_i .
$$

Equal errors $\delta_i=\delta$ return the result of part (a). If instead every gap is short by the same fraction, $\delta_i=\varepsilon d_i$, the sum vanishes. The contact resistance is then correct, and the error goes into the slope, which is multiplied by $1-\varepsilon$.

**A changed film under the metal.** Contact processing may alter the film below the metal. If its sheet resistance there is $R_{\rm sk}$, the derivation in part (b) holds with $R_{\rm sk}$ in place of $R_{\rm sh}$, and a long contact has $R_c=\sqrt{R_{\rm sk}\rho_c}/W$. For $R_{\rm sk}=250$ ohm per square and the same $\rho_c$, this is 3.54 ohm. The missing strip belongs to the gap, so the error remains $-0.50$ ohm. The formula for $\rho_{c,\rm fit}$ in part (b) no longer yields the contact resistivity, even with correct gaps.

The table holds $W$, $\rho_c$, the drawn gaps and the true gap sheet resistance of 500 ohm per square fixed.

| Case | True $R_c$ (ohm) | Fitted $R_c$ (ohm) | Fitted $R_{\rm sh}$ (ohm per square) |
|---|---:|---:|---:|
| Gaps as drawn | 5.00 | 5.00 | 500 |
| All gaps 0.2 µm short | 5.00 | 4.50 | 500 |
| All gaps 0.2 µm short, 250 ohm per square under metal | 3.54 | 3.04 | 500 |
| All gaps 2% short | 5.00 | 5.00 | 490 |

## How the estimate stands beside a real device

The parameters are rough values for the electron channel of a GaN transistor with alloyed contacts. With a rough mobility $\mu=1500$ cm²/Vs, the sheet resistance corresponds to an electron density $1/(e\mu R_{\rm sh})=8.3\times10^{12}$ cm⁻², a reasonable value for such a channel. The assumptions of a uniform film and of identical contacts both matter here. If the sheet resistance varies independently from gap to gap by 1% rms, while the film under the metal stays the same, the reading $R_i$ varies by 1% of $R_{\rm sh}g_i/W$, where $g_i=d_i-\delta$ is the real gap. Adding the independent variances gives

$$
\sigma_{R_c}=\frac{0.01\,R_{\rm sh}}{2W}\sqrt{\sum_iw_i^2g_i^2}=0.31\ \text{ohm}.
$$

Independent errors of 0.05 µm rms in the mean gaps, such as ragged alloyed edges might cause, add a scatter of $(R_{\rm sh}/2W)(0.05\ \text{µm})\sqrt{\sum_iw_i^2}=0.12$ ohm. If the contact resistances vary independently by 5% rms, they add 0.21 ohm, for seven contacts in a row with the gaps in increasing order and with both edges of a contact sharing one value. If the two edges, fifty transfer lengths apart, vary independently, the figure is 0.16 ohm. With the larger figure the three scatters combine to about 0.39 ohm rms. One structure may therefore hide much of the 0.50 ohm bias. Averaging many independent structures reduces the scatter but leaves the bias, if all share the same edge shift.

Ragged edges also have a systematic effect. For a triangular edge of ±0.3 µm with a period of 1 or 4 µm, the model of part (b) solved in two dimensions, with the same film and $\rho_c$ under the metal, gives a contact resistance counted from the mean edge that is lower than for a straight edge by about 0.13 and 0.11 ohm respectively. Correcting with the mean measured gap does not remove this difference.

Other neglected effects are smaller for these numbers:

- **Metal resistance.** For metal of 0.1 ohm per square, with terminals spanning the full width of the contacts at their outer ends, nearly all the current travels almost the full contact length in the metal. This adds about $0.1\times50.2/100=0.05$ ohm per contact and offsets a tenth of the bias. With needle probes the added resistance depends on where the current enters and where the voltage is sensed.
- **Film width.** If etching narrows film and contacts by 0.2 µm on each side, all resistances rise by the factor $100/99.6$. The fitted contact resistance rises by 0.02 ohm.
- **High field.** At a test current of 1 mA the field in the film is 50 V/cm. The drift velocity $\mu E$ is then 0.5% of a rough saturation velocity of $1.5\times10^7$ cm/s, so corrections to Ohm's law should be of that order or smaller.
- **Self-heating.** Take the temperature rise as $P/(2k\sqrt{Wg})$, where $P$ is the power in a gap of real length $g$ and $k=35$ W/(m K) is roughly the conductivity of sapphire. The longest gap warms by about 0.04 K. If the sheet resistance grows as the square of absolute temperature, refitting the line shifts $R_c$ by only a few milliohms.

The temperature at which the structure is measured matters more. Under the same rough square law, with $\delta$ fixed, heating the whole structure from 300 to 400 K multiplies $R_{\rm sh}$ by $(4/3)^2$. The underestimate then grows from 0.50 to about 0.9 ohm per contact.
